## Question

My linear-response TDDFT code prints, for every excitation, a list such as "HOMO → LUMO+1, 99.7 %". The percentages are squared components of the Casida eigenvector. I have been reading them as weights of configurations: the excited wavefunction would then be 99.7 % the determinant with one electron promoted from HOMO to LUMO+1.

Is that what the eigenvector means? If I had the exact exchange-correlation kernel, would its components be the exact configuration coefficients? And if not, what do they determine? I would like an argument that I can check on a system small enough to solve completely.

## Answer

No, not even with the exact kernel. The eigenvector gives the transition density. Two electrons suffice to show this, because then the exact Kohn-Sham (KS) system can be written down and the exact wavefunctions are small matrices.

### The model and its KS system

Put two electrons in a spin singlet on $M$ sites. The spatial wavefunction is a real symmetric matrix $\Psi(r,r')$ with $\sum_{rr'}\Psi^2=1$. The Hamiltonian contains hopping $T$ (elements $-t$ between neighbours), site energies $v(r)$, and a repulsion $U$ when both electrons share a site. I set $t=1$, so energies are in units of $t$.

The operator $\hat n(r)$ counts electrons on site $r$. Since $\Psi$ is symmetric, the two electrons contribute equally, and the transition density between the ground state and state $I$ is

$$\rho_I(r)=\langle\Psi_0|\hat n(r)|\Psi_I\rangle=2\sum_{r'}\Psi_0(r,r')\Psi_I(r,r').$$

Its sum over $r$ is $2\langle\Psi_0|\Psi_I\rangle=0$.

The KS determinant $\Phi_0=\varphi_0(r)\varphi_0(r')$ must have the exact density $n_0=2\varphi_0^2$, so $\varphi_0=\sqrt{n_0/2}$. The KS equation $T\varphi_0+v_s\varphi_0=\varepsilon_0\varphi_0$ then gives

$$v_s(r)-\varepsilon_0=-\frac{(T\varphi_0)(r)}{\varphi_0(r)}.$$

This $\varphi_0$ is the lowest orbital. Replacing an orbital by its absolute value cannot raise its energy when the hopping elements are negative, so a lowest orbital can be chosen non-negative. The positive $\varphi_0$ cannot be orthogonal to it, so the two share the same energy. Call the other orbitals $\varphi_a$, with gaps $\omega_a=\varepsilon_a-\varepsilon_0$.

### From the response to the Casida equation

For a perturbation $\sum_r\delta v(r)\hat n(r)$ at frequency $\omega$, first-order perturbation theory gives $\delta n=\chi\,\delta v$. Each excited state contributes $\rho_I\rho_I^T$ times

$$\frac1{\omega-\Omega_I}-\frac1{\omega+\Omega_I}=\frac{2\Omega_I}{\omega^2-\Omega_I^2},
\qquad\text{so}\qquad
\chi(\omega)=\sum_I\frac{2\Omega_I\,\rho_I\rho_I^T}{\omega^2-\Omega_I^2}.$$

In the KS system the singly excited singlets are $S_a=[\varphi_0(r)\varphi_a(r')+\varphi_a(r)\varphi_0(r')]/\sqrt2$. Inserting $\Phi_0$ and $S_a$ in the formula for $\rho$, and using $\sum_{r'}\varphi_0\varphi_a=0$ and $\sum_{r'}\varphi_0^2=1$, leaves $\sqrt2\,p_a(r)$ with $p_a=\varphi_0\varphi_a$. Double excitations contribute nothing, because $\hat n$ moves one electron at a time. Hence

$$\chi_s(\omega)=\sum_a\frac{4\omega_a\,p_ap_a^T}{\omega^2-\omega_a^2}.$$

The $M-1$ products $p_a$ are linearly independent: if $\sum_a c_ap_a=0$, division by the nodeless $\varphi_0$ gives $\sum_a c_a\varphi_a=0$, so every $c_a$ vanishes. They therefore form a basis for densities that sum to zero.

The exact kernel $f$ (Hartree plus exchange-correlation) is defined by $\chi=\chi_s+\chi_sf\chi$. Write $\chi=\sum_{ab}p_a\mathcal X_{ab}p_b^T$, similarly for $\chi_s$, and $K_{ab}=\langle p_a|f|p_b\rangle$. Then $\mathcal X=\mathcal X_s+\mathcal X_sK\mathcal X$. Multiplying by $\mathcal X_s^{-1}$ from the left and $\mathcal X^{-1}$ from the right gives

$$\mathcal X^{-1}=\mathcal X_s^{-1}-K,\qquad (\mathcal X_s^{-1})_{ab}=\frac{\omega^2-\omega_a^2}{4\omega_a}\delta_{ab}.$$

Multiply element $ab$ by $4\sqrt{\omega_a\omega_b}$. The right side becomes $\omega^2\delta_{ab}-C_{ab}(\omega)$, where

$$C_{ab}(\omega)=\omega_a^2\delta_{ab}+4\sqrt{\omega_a\omega_b}\,K_{ab}(\omega),$$

and inversion gives

$$\mathcal X_{ab}=4\sqrt{\omega_a\omega_b}\,\big[(\omega^2-C(\omega))^{-1}\big]_{ab}.$$

The response diverges where $\omega^2-C$ is singular. That is the Casida equation, $C(\Omega)F=\Omega^2F$.

### What the eigenvector contains

Assume that $\Omega_I$ is nondegenerate, that $\rho_I\ne0$, and that $K$ is finite and differentiable there. Let $e$ be the unit eigenvector. Near the pole, the small eigenvalue of $\omega^2-C(\omega)$ is, to first order,

$$(\omega^2-\Omega_I^2)\;e^T\Big[1-\frac{dC}{d(\omega^2)}\Big]e .$$

The inverse matrix therefore behaves as $FF^T/(\omega^2-\Omega_I^2)$ if $F$ is $e$ rescaled so that

$$F^T\Big[1-\frac{dC}{d(\omega^2)}\Big]F=1.$$

Equating the residues of the two forms of $\chi$,

$$2\Omega_I\,\rho_I\rho_I^T=4\sum_{ab}\sqrt{\omega_a}F_a\,p_ap_b^T\,F_b\sqrt{\omega_b},$$

so, up to an overall sign,

$$\rho_I=\sqrt2\sum_a z_a\,\varphi_0\varphi_a,\qquad z_a=\sqrt{\frac{\omega_a}{\Omega_I}}\,F_a .$$

This $z$ is the combination $X+Y$ in the $X,Y$ form of the Casida equations. The relation can be inverted: divide by $\varphi_0$ and project on $\varphi_a$,

$$z_a=\frac1{\sqrt2}\sum_r\frac{\varphi_a(r)\,\rho_I(r)}{\varphi_0(r)} .$$

Given the KS orbitals, their gaps and $\Omega_I$, the vector $F$ with the normalisation above and the transition density are thus the same information in two codings. The unit eigenvector $e$ alone gives the shape of $\rho_I$ but not its size, and the printed percentages also drop the relative signs of the components. Separating $X$ from $Y$ adds nothing. For a local real kernel, the Casida equations in $X,Y$ form include $\omega_a(X-Y)_a=\Omega_I(X+Y)_a$, so $X-Y$ follows from $z$, the gaps and $\Omega_I$.

### Why it looks like a list of coefficients

Expand the true state in KS configurations,

$$\Psi_I=c\,\Phi_0+\sum_a s_aS_a+\text{double excitations}.$$

Suppose for a moment that $\Psi_0$ were equal to $\Phi_0$. Orthogonality would give $c=0$, the doubles would drop out of $\langle\Phi_0|\hat n|\Psi_I\rangle$, and $\rho_I$ would be $\sqrt2\sum_as_ap_a$. Comparison with the formula above gives $z_a=s_a$. So in this limit $z$ does hold the singles coefficients, and normalisation of $\Psi_I$ gives the total weight of the doubles as $1-\sum_az_a^2$. How that weight is divided among the doubles is not contained in $z$.

The same algebra motivates the assignment ansatz

$$A_I=\sum_a z_a S_a .$$

By construction $\langle\Phi_0|\hat n(r)|A_I\rangle=\rho_I(r)$: the ansatz returns the right transition density when paired with the KS determinant. That does not make it the state $\Psi_I$.

Once $\Psi_0$ is correlated, $z_a=s_a$ is no longer guaranteed either. For example, if $\Psi_0$ contains the double excitation $D_{11}=\varphi_1\varphi_1$ with amplitude $d$, then $\langle D_{11}|\hat n|S_1\rangle=\sqrt2\,p_1$ adds a term $d\,s_1$ to $z_1$. Such admixtures are of order $U$ at weak coupling. In the chain used below, the length of the vector $z-s$ for the lowest excitation is 0.00106 at $U=0.02$ and 0.00053 at $U=0.01$, which is the expected halving.

### A state that can be checked by hand

Take an open chain of three sites with $v=(0,-1,1)$ and $U=3$. There are six singlet configurations, hence five excited states, but $F$ has two components. The ground state is 94.7 % KS determinant, so it is not a strongly correlated case.

One excited state can be written down. With $b=1/\sqrt3$, let

$$\Psi_2(1,3)=\Psi_2(3,1)=b,\qquad \Psi_2(2,2)=-b,$$

and all other elements vanish. The configuration with both electrons on site 2 has energy $2(-1)+3=1$; the one with an electron on each end has energy $0+1=1$. Hopping from these two leads to elements $(1,2)$ and $(2,3)$, where the contributions are $+b-b=0$ and $-b+b=0$. So $\Psi_2$ is an eigenstate with energy 1. The ground energy is $-2.6273$, which gives $\Omega_2=3.6273$.

The computed transition density is $\rho_2=(0.2510,\,-0.5021,\,0.2510)$. The orbitals are

- $\varphi_0=(0.5860,\ 0.7267,\ 0.3585)$,
- $\varphi_1=(0.7215,\,-0.2667,\,-0.6390)$,
- $\varphi_2=(0.3687,\,-0.6331,\ 0.6806)$.

The inversion formula gives

$$z_2=\frac{1}{\sqrt2}\Big[\frac{0.3687\times0.2510}{0.5860}+\frac{0.6331\times0.5021}{0.7267}+\frac{0.6806\times0.2510}{0.3585}\Big]
=\frac{0.158+0.437+0.477}{\sqrt2}=0.758,$$

and in the same way $z_1=0.0325$. With gaps $\omega_1=1.6095$ and $\omega_2=2.9571$,

$$F_1=\sqrt{\tfrac{3.6273}{1.6095}}\times0.0325=0.049,\qquad
F_2=\sqrt{\tfrac{3.6273}{2.9571}}\times0.758=0.839 .$$

The Casida matrix, built separately from the two response functions, has $C_{12}=0.7545$ and $C_{22}=13.1132$ at this frequency. Its second row gives $(0.7545\times0.0487+13.1132\times0.8394)/0.8394=13.157$, which is $\Omega_2^2$.

The printed label would be $F_2^2/(F_1^2+F_2^2)=99.7\,\%$ for $0\to2$. Now project the wavefunction itself:

$$s_2=\sqrt2\,b\,[\varphi_0(1)\varphi_2(3)+\varphi_0(3)\varphi_2(1)-\varphi_0(2)\varphi_2(2)]
=0.8165\,(0.399+0.132+0.460)=0.809,$$

$$\langle D_{11}|\Psi_2\rangle=b\,[2\varphi_1(1)\varphi_1(3)-\varphi_1(2)^2]=0.5774\,(-0.922-0.071)=-0.573 .$$

The weights are 65.5 % for the single excitation $0\to2$ and 32.9 % for the double excitation. One third of the state is absent from the label.

The densities differ too. The exact state has $2\times\frac13=0.667$ electrons on each site. The normalised ansatz gives $(0.503,\,0.943,\,0.554)$.

All five states compare as follows (percent; each pair is $0\to1$ / $0\to2$):

| State | $\Omega$ | Label | True singles | True doubles |
|---|---|---|---|---|
| 1 | 1.797 | 95.0 / 5.0 | 75.7 / 4.7 | 19.4 |
| 2 | 3.627 | 0.3 / 99.7 | 0.4 / 65.5 | 33.7 |
| 3 | 5.023 | 27.5 / 72.5 | 6.5 / 21.9 | 71.6 |
| 4 | 6.259 | 70.1 / 29.9 | 14.0 / 2.5 | 79.4 |
| 5 | 8.057 | 28.7 / 71.3 | 3.4 / 5.4 | 90.6 |

The label adds up to 100 % because it has been normalised, not because the state is made of singles. The unnormalised $|F|^2$ is no substitute for the singles weight: it is 0.707 for state 2, where the singles weigh 0.659, and 0.062 for state 4, where they weigh 0.165.

Nor can the five ansatz states be mutually orthogonal, since they lie in a two-dimensional space. The largest overlap between two of them, after normalisation, is 0.93.

### Could a cleverer formula recover the coefficients?

A different reading of the same vector might be hoped to work. It cannot, because two Hamiltonians can share every Casida vector and still have different excited states.

Let $R$ be an orthogonal matrix on the singlet space that leaves each of the $M$ vectors $\hat n(r)\Psi_0$ unchanged. Since $\sum_r\hat n(r)=2$, it also leaves $\Psi_0$ unchanged. The space has dimension $M(M+1)/2$, so at least $M(M-1)/2$ directions remain in which $R$ is free; for three sites that is three directions. Define $H'=RHR^T$. Its eigenstates are $R\Psi_I$, with the old energies, and

$$\langle\Psi_0|\hat n(r)|R\Psi_I\rangle=\langle R^T\hat n(r)\Psi_0|\Psi_I\rangle=\langle\hat n(r)\Psi_0|\Psi_I\rangle=\rho_I(r).$$

The second equality holds because a vector unchanged by $R$ is unchanged by $R^T=R^{-1}$. So $H'$ has the same ground density and the same $\chi(\omega)$ at every frequency. With the same hopping in the KS system it has the same $v_s$, orbitals, $\chi_s$, kernel and Casida vectors. Unless $R$ commutes with $H$, however, the excited wavefunctions are not all the same.

In the numerical check, $R$ exchanges two free directions built from the double excitations $D_{11}$ and $D_{22}$. State 2 keeps its label of 99.7 %. Its true weights change from 65.5 % to 77.6 % for the single excitation $0\to2$, from 32.9 % to 6.1 % for $D_{11}$, and from 0.3 % to 14.9 % for $D_{22}$. No function of the Casida vectors, energies and KS orbitals can return both sets of weights.

This does not contradict the density-functional theorems. $H'$ generally contains a nonlocal interaction. If the hopping and the interaction are fixed in advance, the ground density determines the Hamiltonian and hence, in principle, all its eigenstates. That route goes through solving the many-electron problem, not through reading the eigenvector.

### What changes with an ordinary kernel or more electrons

Suppose the kernel has no frequency dependence, as in the adiabatic approximation. Then $dC/d(\omega^2)=0$, the normalisation becomes $|F|^2=1$, and the matrix has as many solutions as it has rows. If the exact kernel of the chain is frozen at $\omega=0$, two excitations remain, at 1.95 and 4.07, and each has $|F|^2=1$. That unit norm is a property of the frozen kernel. It is no evidence that a state is free of double excitations.

With several occupied orbitals, the products $\varphi_i\varphi_a$ may be linearly dependent, and division by a single $\varphi_0$ is no longer available. When they are dependent, different sets of amplitudes give the same density, so the transition density alone does not fix $z$. The construction with $R$ carries over for $N$ electrons in a finite basis, provided that free directions remain: replace $\sum_r\hat n(r)=2$ by $\sum_r\hat n(r)=N$.

### How to use the printout

From $z$ you can compute what depends on the transition density, such as the transition dipole $\sum_r r\,\rho_I(r)$ and from it the oscillator strength. The percentages tell you which KS transitions the Casida solution combines into that density, but not in what proportion: they square $F_a=\sqrt{\Omega_I/\omega_a}\,z_a$, whereas the density is built from $z_a$. They are a reasonable name for a state when the ground state is close to one determinant and you have separate grounds for expecting few doubles.

For the density of the excited state, do not square the ansatz. Since $\partial E_I/\partial v(r)=n_I(r)$ for a normalised nondegenerate eigenstate, subtracting the ground-state relation gives

$$n_I(r)-n_0(r)=\frac{\partial\Omega_I}{\partial v(r)} .$$

This derivative requires the change of the KS orbitals, gaps and kernel with the potential, and the eigenvector at a single potential does not contain that.

If you want coefficients that do define a wavefunction, use a method that postulates one. In configuration interaction singles the state is, by definition, a sum of singly excited configurations, and its coefficients mean what you took the Casida components to mean, within that approximation.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
Energies in units of the hopping t; weights in percent
site energies (t): 0.0 -1.0 1.0
repulsion U (t): 3.0
ground energy (t): -2.6273
ground density (electrons): 0.6869 1.0561 0.2571
KS potential, occupied level at 0 (t): 1.2400 1.2998 2.0269
KS gaps 0->1, 0->2 (t): 1.6095 2.9571
KS orbital 0 on sites 1-3: 0.5860 0.7267 0.3585
KS orbital 1 on sites 1-3: 0.7215 -0.2667 -0.6390
KS orbital 2 on sites 1-3: 0.3687 -0.6331 0.6806
ground weights 00 S1 S2 D11 D22 D12 (%): 94.72 0.04 0.01 2.20 1.83 1.19
frozen-kernel energies (t): 1.9482 4.0671
frozen solution 1 label S1 S2 (%): 93.7 6.3
frozen solution 2 label S1 S2 (%): 6.3 93.7
state 1 Omega (t); rho on sites 1-3: 1.7974 0.4254 -0.0611 -0.3643
  Casida matrix 11 12 22 (t^2): 3.8619 2.7592 15.2923
  F1 F2; |F|^2; z1 z2: 0.8933 -0.2044 0.8398 0.8454 -0.2621
  label S1 S2 (%): 95.0 5.0
  true s1 s2; density-matrix pair 1 2: 0.8700 -0.2158 0.7423 -0.2434
  weights 00 S1 S2 D11 D22 D12 (%): 0.2 75.7 4.7 5.5 1.3 12.6
  twin    00 S1 S2 D11 D22 D12 (%): 0.1 76.9 4.0 2.8 3.4 12.8
  density exact; ansatz: 0.386 0.941 0.673 0.680 0.533 0.788
state 2 Omega (t); rho on sites 1-3: 3.6273 0.2510 -0.5021 0.2510
  Casida matrix 11 12 22 (t^2): 0.1630 0.7545 13.1132
  F1 F2; |F|^2; z1 z2: 0.0487 0.8394 0.7071 0.0325 0.7580
  label S1 S2 (%): 0.3 99.7
  true s1 s2; density-matrix pair 1 2: 0.0637 0.8092 0.0027 0.6721
  weights 00 S1 S2 D11 D22 D12 (%): 0.4 0.4 65.5 32.9 0.3 0.5
  twin    00 S1 S2 D11 D22 D12 (%): 0.1 0.9 77.6 6.1 14.9 0.3
  density exact; ansatz: 0.667 0.667 0.667 0.503 0.943 0.554
state 3 Omega (t); rho on sites 1-3: 5.0229 0.1706 -0.2292 0.0586
  Casida matrix 11 12 22 (t^2): 9.4136 9.7296 19.2447
  F1 F2; |F|^2; z1 z2: 0.2371 0.3854 0.2047 0.1342 0.2957
  label S1 S2 (%): 27.5 72.5
  true s1 s2; density-matrix pair 1 2: 0.2552 0.4683 0.1634 0.3812
  weights 00 S1 S2 D11 D22 D12 (%): 0.0 6.5 21.9 36.6 29.4 5.6
  twin    00 S1 S2 D11 D22 D12 (%): 0.3 5.6 18.2 17.5 53.2 5.2
  density exact; ansatz: 0.621 0.934 0.445 0.745 1.000 0.255
state 4 Omega (t); rho on sites 1-3: 6.2594 0.0917 -0.0898 -0.0019
  Casida matrix 11 12 22 (t^2): 29.5102 14.7887 16.5624
  F1 F2; |F|^2; z1 z2: 0.2081 0.1361 0.0618 0.1055 0.0935
  label S1 S2 (%): 70.1 29.9
  true s1 s2; density-matrix pair 1 2: 0.3737 0.1586 0.2796 0.0880
  weights 00 S1 S2 D11 D22 D12 (%): 4.1 14.0 2.5 13.8 18.3 47.3
  twin    00 S1 S2 D11 D22 D12 (%): 0.2 8.3 0.1 21.6 17.0 52.8
  density exact; ansatz: 1.631 0.296 0.073 0.959 0.912 0.129
state 5 Omega (t); rho on sites 1-3: 8.0565 0.0024 -0.0500 0.0476
  Casida matrix 11 12 22 (t^2): 25.2508 -25.1852 48.9134
  F1 F2; |F|^2; z1 z2: -0.1004 0.1581 0.0351 -0.0449 0.0958
  label S1 S2 (%): 28.7 71.3
  true s1 s2; density-matrix pair 1 2: -0.1840 0.2325 -0.1736 0.2100
  weights 00 S1 S2 D11 D22 D12 (%): 0.6 3.4 5.4 9.0 48.8 32.8
  twin    00 S1 S2 D11 D22 D12 (%): 4.7 8.2 0.0 49.8 9.6 27.6
  density exact; ansatz: 0.008 0.106 1.886 0.344 0.740 0.916
largest overlap of two normalised ansatz states: 0.9275
state 1 |z-s| at U = 0.02 t, 0.01 t: 0.001064 0.000534
every check passed
```
